# Backscattering and Saturation Current in a Nearly Ballistic Transistor

## The situation

In a field-effect transistor the source and drain are separated by a potential barrier whose height the gate controls. Carriers from the source that cross the top of the barrier run down towards the drain. If the channel is short, many cross it without a collision, and a description by local drift velocity loses its footing. Yet some carriers are scattered back over the barrier, so the current is below its ballistic value.

Two questions follow. What fraction of the carriers entering a field-free channel of length $L$ gets through? And, when a large drain bias pulls the carriers downhill, what fraction returns to the source, and how does this reduce the current?

## Conventions and model

The algebra uses atomic units, $\hbar=m_e=e=1$, with $kT$ treated as an energy. The top of the barrier is at $x=0$ and the drain at $x=L$. The potential energy of a carrier is $U(x)$, with $U(0)=0$ and $U'(x)\le 0$, so the force never points back to the source. The motion along $x$ is treated separately from the transverse motion, and "kinetic energy" means $E=mv^2/2$ with $v$ the velocity along $x$.

Let $F^+(x)$ and $F^-(x)$ be the numbers of carriers per unit time and width moving right and left through $x$. Both are positive. The net flux is

$$F=F^+-F^- .$$

The carriers are semiclassical and nondegenerate, and the state is steady. Each contact absorbs every carrier that reaches it and injects a thermal stream.

In a thermal gas the number of carriers with velocity in $dv$ is proportional to $e^{-mv^2/2kT}dv$. Their contribution to the flux carries another factor $v$, and $v\,dv=dE/m$. The kinetic energies of carriers crossing a plane in one direction therefore follow

$$g(E)=\frac{1}{kT}\,e^{-E/kT},\qquad E>0. \tag{1}$$

Collisions are modelled as follows. On a path element $ds$ a carrier collides with probability $ds/\lambda_s$, whatever its speed. The collision gives it either direction with probability 1/2 and a new kinetic energy drawn from (1).

This rule preserves equilibrium. The collision rate per unit time is $|v|/\lambda_s$, so an equilibrium gas loses carriers from $dv$ at a rate proportional to $|v|e^{-mv^2/2kT}dv$. That is the distribution (1), shared equally between the two directions, with which the rule puts them back.

Half the collisions reverse the direction, so the probability of backscattering per unit length is

$$\frac1\lambda=\frac{1}{2\lambda_s}.$$

The length $\lambda$ is the mean free path for backscattering, twice the mean distance between collisions.

## What the field does to the two streams

A right-going carrier gains kinetic energy, and the field cannot turn it back. A left-going carrier climbs, and it is turned round if its kinetic energy runs out.

Consider the left-going stream, and suppose its energies at some point follow (1). On moving left by $dx$ it climbs by $\delta=-U'dx\ge0$. The fraction turned round is

$$\int_0^\delta g(E)\,dE=1-e^{-\delta/kT}\simeq\frac{\delta}{kT}=-\frac{U'}{kT}\,dx .$$

A survivor has remaining energy $E-\delta$. The probability that this exceeds $\epsilon$ is

$$\frac{P(E>\epsilon+\delta)}{P(E>\delta)}=\frac{e^{-(\epsilon+\delta)/kT}}{e^{-\delta/kT}}=e^{-\epsilon/kT}.$$

The survivors again follow (1). Collisions do not disturb this law: they remove carriers without regard to energy, and those they add have energies drawn from (1). Carriers injected by the drain follow it too. So the left-going stream obeys (1) throughout the channel. The right-going stream in general does not, since the field heats it, but its backscattering probability does not depend on energy in this model.

## The flux equations

Over an element $dx$, the right-going stream loses $F^+dx/\lambda$ by backscattering. It gains $F^-dx/\lambda$ from backscattered left-going carriers and $(-U'/kT)F^-dx$ from those turned by the field. Hence

$$\frac{dF^+}{dx}=-\frac{F^+}{\lambda}+\left(\frac1\lambda-\frac{U'}{kT}\right)F^- . \tag{2}$$

The left-going stream travels from $x+dx$ to $x$, so its balance is

$$F^-(x)=F^-(x+dx)-\left(\frac1\lambda-\frac{U'}{kT}\right)F^-dx+\frac{F^+}{\lambda}dx .$$

Rearranging gives

$$\frac{dF^-}{dx}=-\frac{F^+}{\lambda}+\left(\frac1\lambda-\frac{U'}{kT}\right)F^- . \tag{3}$$

The right-hand sides agree, so $dF/dx=0$: the net flux is the same at every $x$, as a steady state requires. These are the McKelvey flux equations with a field term. Equilibrium is a solution: for $F^+=F^-=Ae^{-U/kT}$ the terms in $1/\lambda$ cancel, and both sides equal $-(U'/kT)F^\pm$.

## Transmission without a field

Set $U'=0$ and let the drain inject nothing, $F^-(L)=0$. Equation (2) becomes

$$\frac{dF^+}{dx}=-\frac{F^+-F^-}{\lambda}=-\frac F\lambda .$$

Since $F$ is constant, $F^+$ falls linearly:

$$F^+(L)=F^+(0)-\frac{FL}{\lambda}.$$

At the drain $F^-$ vanishes, so $F^+(L)=F$. Therefore $F(1+L/\lambda)=F^+(0)$, and

$$\boxed{T=\frac{F}{F^+(0)}=\frac{\lambda}{\lambda+L}} \tag{4}$$

For $L\ll\lambda$ nearly all carriers pass. For $L\gg\lambda$ the transmission is $\lambda/L$, the inverse-length law of diffusion. It is not $e^{-L/\lambda}$, because a backscattered carrier can be scattered forward again.

The diffusion constant follows from the same equations. Without a field both streams obey (1), so they share one mean velocity $v_T$, computed below, and the density is $n=(F^++F^-)/v_T$. Adding (2) and (3) gives $d(F^++F^-)/dx=-2F/\lambda$, hence

$$F=-\frac{v_T\lambda}{2}\frac{dn}{dx},\qquad D=\frac{v_T\lambda}{2}. \tag{5}$$

## Return to the source in a field

Now keep $U'$, with $F^-(L)=0$ still. This describes saturation, where the drain bias is many $kT$ and drain carriers do not reach the barrier top in appreciable number. Put $F^+=F+F^-$ in (3). The terms $F^-/\lambda$ cancel:

$$\frac{dF^-}{dx}+\frac{U'}{kT}F^-=-\frac F\lambda .$$

Multiplication by $e^{U/kT}$ makes the left side a total derivative:

$$\frac{d}{dx}\left[F^-e^{U/kT}\right]=-\frac F\lambda\,e^{U/kT}. \tag{6}$$

Integrate from $0$ to $L$. The bracket vanishes at $L$ and equals $F^-(0)$ at $0$, so

$$F^-(0)=\frac{F\ell}{\lambda},\qquad \ell=\int_0^L e^{U(x)/kT}\,dx . \tag{7}$$

The injected flux is $F^+(0)=F+F^-(0)=F(1+\ell/\lambda)$. The backscattering coefficient is

$$\boxed{r=\frac{F^-(0)}{F^+(0)}=\frac{\ell}{\lambda+\ell}} \tag{8}$$

This is $1-T$ from (4) with $L$ replaced by $\ell$. The weight in (7) has a direct meaning: by (1), $e^{U(x)/kT}$ is the probability that a carrier starting left from $x$ after a collision has enough energy to climb to the top. Collisions deep in the channel hardly matter for $r$, because few carriers leave them with the energy to return.

If $\lambda$ varies with position, (6) still holds, and $\ell/\lambda$ becomes $\int_0^L e^{U/kT}dx/\lambda(x)$. The mean free path near the barrier top then carries most of the weight.

## How long is the kT layer?

A simple estimate of $\ell$ is the distance over which the potential falls by $kT$. Call that distance $x_1$. For a linear potential, $U=-|U'|x$,

$$\ell=\frac{kT}{|U'|}\left(1-e^{-|U'|L/kT}\right),$$

which tends to $x_1=kT/|U'|$ when the total drop is many $kT$. For $U=-kT(x/x_1)^p$ with $L\gg x_1$, extend the integral to infinity and substitute $t=(x/x_1)^p$, so that $dx=(x_1/p)\,t^{1/p-1}dt$:

$$\ell=\frac{x_1}{p}\int_0^\infty t^{1/p-1}e^{-t}dt=x_1\,\Gamma\!\left(1+\frac1p\right).$$

A parabolic top, $p=2$, gives $\ell=\tfrac{\sqrt\pi}{2}x_1\simeq0.886\,x_1$. Among the powers tested, from 1 to 6, the smallest ratio $\ell/x_1$ is 0.8856. For these shapes $x_1$ overestimates $\ell$ by at most $1-0.8856\simeq11\%$ of $x_1$; the integral (7) is the definition that makes (8) correct.

## The saturation current

We assume that the gate fixes, through electrostatics, the density $n$ at the barrier top rather than the injected flux. To see when this holds, let the barrier be lowered by $\delta\phi$ at fixed gate voltage, with gate capacitance $C$ per area, so that $\delta n=-C\,\delta\phi$. The carriers give $n\propto(1+r)e^{\phi/kT}$, as shown below, so $\delta n=n\,\delta\phi/kT+n\,\delta r/(1+r)$. Eliminating $\delta\phi$ gives $\delta n=\frac{C}{C+n/kT}\,\frac{n\,\delta r}{1+r}$. The density is pinned when $C\ll n/kT$. In the opposite limit, at low density, the gate fixes the barrier height and hence $F^+(0)$, and the current is simply $(1-r)F^+(0)$. The relation (10) between current and density holds in either case; only its reading at fixed $n$ needs the assumption. We need the density that belongs to the two fluxes.

A flux element $dF$ at speed $v$ contributes density $dF/v$. At $x=0$ the right-going stream is freshly injected and obeys (1); the left-going stream obeys (1) as shown above. With $v=\sqrt{2E/m}$, each has density

$$n^\pm=F^\pm\int_0^\infty\sqrt{\frac{m}{2E}}\;\frac{e^{-E/kT}}{kT}\,dE
=F^\pm\sqrt{\frac m2}\;\frac{\sqrt{\pi kT}}{kT}=\frac{F^\pm}{v_T},$$

where $\int_0^\infty E^{-1/2}e^{-E/kT}dE=\sqrt{\pi kT}$ was used, and

$$v_T=\sqrt{\frac{2kT}{\pi m}} . \tag{9}$$

With $F^-(0)=rF^+(0)$,

$$n=\frac{(1+r)F^+(0)}{v_T},\qquad F=(1-r)F^+(0).$$

Eliminate $F^+(0)$. In atomic units the current $I$ per width $W$ has magnitude $F$:

$$\boxed{\frac IW=n\,v_T\,\frac{1-r}{1+r}=n\,v_T\,\frac{\lambda}{\lambda+2\ell}} \tag{10}$$

The last form uses $1-r=\lambda/(\lambda+\ell)$ and $1+r=(\lambda+2\ell)/(\lambda+\ell)$.

Backscattering enters twice. The numerator $1-r$ is the fraction of the injected carriers that reaches the drain. The denominator appears because returning carriers are part of the charge at the barrier top: at fixed $n$, the injected flux must fall to $nv_T/(1+r)$. For $r\to0$ the current is $nv_T$, the ballistic limit, which does not depend on the channel length.

## Connection with mobility

The Einstein relation follows from zero current in equilibrium. With $F=-D\,n'-\mu nU'$ and $n\propto e^{-U/kT}$, the two terms cancel if $\mu=D/kT$. For a linear potential with a drop of many $kT$, $\ell=kT/|U'|$, and the velocity $v=F/n$ at the barrier top obeys

$$\frac1v=\frac{1}{v_T}\left(1+\frac{2\ell}{\lambda}\right)=\frac1{v_T}+\frac{\ell}{D}=\frac{1}{v_T}+\frac{1}{\mu|U'|}. \tag{11}$$

The second step uses (5), the third $\ell/D=kT/(|U'|D)$. The smaller of the thermal velocity and the low-field drift velocity limits the current. Within this model, where $\lambda$ does not depend on energy and collisions restore the thermal distribution, mobility thus retains a meaning in a short transistor, through the backscattering near the barrier top.

## Finite drain bias

For a drain bias $V$ (an energy in these units) that is not large, the drain stream must be kept. If source and drain had the same Fermi level, the equilibrium solution would give $F^-(L)=F^+(0)e^{-U(L)/kT}$. Lowering the drain Fermi level by $V$ multiplies this by $w=e^{-V/kT}$ for nondegenerate carriers. The bracket in (6) at $x=L$ is then $wF^+(0)$ instead of zero, and integration gives

$$F^-(0)=wF^+(0)+\frac{F\ell}{\lambda}.$$

Insert this in $F=F^+(0)-F^-(0)$ and collect $F$:

$$F=\frac{\lambda}{\lambda+\ell}(1-w)F^+(0)=(1-r)(1-w)F^+(0).$$

Here $r$ denotes $\ell/(\lambda+\ell)$; it is no longer the ratio of the two fluxes. The density is $n=[2F^+(0)-F]/v_T$, so

$$\frac{F}{nv_T}=\frac{(1-r)(1-w)}{2-(1-r)(1-w)}=\frac{(1-r)(1-w)}{1+r+(1-r)w}. \tag{12}$$

For $V\gg kT$, $w\to0$ and (10) returns. For $V\ll kT$, with a potential drop no larger than $V$, we have $1-w\simeq V/kT$ and $\ell\to L$. The denominator tends to 2, leaving

$$\frac{F}{nv_T}\simeq\frac{V}{2kT}\,\frac{\lambda}{\lambda+L}.$$

The field-free transmission (4) governs the linear regime, and the $kT$ layer governs saturation.

## What changes if the collisions keep the energy

In this one-dimensional model the short layer $\ell$ rests on the thermalising collisions. Suppose instead that a collision still picks either direction with probability 1/2, so that the backscattering probability per unit length remains $1/\lambda$, but keeps the kinetic energy. A carrier injected at $x=0$ has total energy $E_0>0$ and keeps it. At any $x$ its kinetic energy is $E_0-U(x)\ge E_0>0$, so the field never turns it round. The field term disappears from (2) and (3), and the field-free solution applies whatever the potential:

$$r_{\rm elastic}=\frac{L}{L+\lambda}.$$

In this one-dimensional elastic model a large drain field offers no protection against return. Equation (8) needs collisions that leave the carriers with a thermal energy of motion along $x$, whatever they gained from the field. The model does not specify what takes up the surplus. The elastic result above is special to one dimension. In two or three dimensions an elastic collision shares the energy with transverse motion. A carrier of total energy $E_0$ scattered at $x$ into an angle $\theta$ from the backward direction reaches the top directly only if $\cos^2\theta>|U|/(E_0+|U|)$, a cone that narrows as the drop grows. A large field then lowers $r$ well below its field-free value without any loss of energy. It does not reproduce (8): the chance of falling within this cone decreases only as a power of the drop, not as $e^{U/kT}$, and a later collision can also turn transverse energy back into motion along $x$ and help the carrier over the barrier.

## Worked example

Take round model parameters: $kT=0.025$ eV, $m=0.2$, $L=2000$ Å, $\lambda=1000$ Å, a total drop of 0.50 eV, and $n=1.0\times10^{-5}$ Å$^{-2}$. Equation (9) gives $v_T=1.183$ Å/fs.

**No field.** $T=1000/(1000+2000)=0.333$. A simulation that follows individual particles through the collision rule gives 0.335.

**Parabolic drop.** The potential has fallen by $kT$ at $x_1=2000\sqrt{0.025/0.50}=447$ Å, and the integral (7) gives $\ell=396$ Å. Then

$$r=\frac{396}{1396}=0.284,\qquad \frac{1-r}{1+r}=\frac{0.716}{1.284}=0.558 .$$

The particle simulation returns a fraction 0.2845, against 0.2838 from the formula. The returned carriers have mean energy 0.0250 eV, equal to $kT$ as (1) requires. Using $x_1$ in place of $\ell$ would give $r=0.309$, about 9% above the correct value.

The velocity at the barrier top is $0.558\times1.183=0.660$ Å/fs, or $6.60\times10^4$ m/s; the simulation gives 0.661 Å/fs. The current per width is $1.0\times10^{-5}\times0.660=6.60\times10^{-6}$ e/(fs Å), or 10.6 A/m.

**Linear drop.** Here $\ell=100$ Å, $r=100/1100=0.091$ and the factor is $1000/1200=0.833$, so $v=0.986$ Å/fs. The low-field drift velocity is $\mu|U'|=5.915$ Å/fs, and (11) gives the same result: $1/1.183+1/5.915=1.014$ fs/Å. The thermal term in this sum is $\lambda/2\ell=5$ times the mobility term, so for these parameters thermal injection is the main limit. This rests on the long mean free path chosen: it corresponds to $\mu\simeq2400$ cm$^2$/(V s), above the electron mobility of bulk silicon. At $\mu=300$ cm$^2$/(V s), with the same mass and temperature, $\lambda$ is about 130 Å and the mobility term is the larger one. The product $\mu|U'|$ is not the actual drift velocity in this field: a carrier gains $10\,kT$ over one mean free path $\lambda$, far outside the low-field regime.

**Elastic collisions in one dimension.** With the same parabolic drop, $r=2000/3000=0.667$; the simulation gives 0.667. The factor falls to $0.333/1.667=0.20$, against 0.558 with thermalising collisions.

**Low drain bias.** For a parabolic drop equal to $V=0.05$ eV, $\ell=1196$ Å and $1-r=1000/2196=0.455$. With $w=e^{-2}=0.135$, (12) gives

$$\frac{0.455\times0.865}{1.545+0.455\times0.135}=0.245 .$$

Leaving out the drain stream would give 0.295, which is 20% too high relative to the full result.

**Validity.** For a two-dimensional band with twofold spin, a thermal half-stream has density $z\,mkT/2\pi$, where $z$ is the fugacity. Setting this equal to $n/(1+r)$ gives $z=0.075$ in the parabolic case. With Fermi statistics the same density requires $\ln(1+z)=0.0746$, so the occupation of the lowest state is $z/(1+z)=1-e^{-0.0746}=0.0719$. The nondegenerate value, 0.0746, is about 4% too high. At much higher densities $v_T$ must be replaced by a velocity that depends on the filling. The low density has a price. Here $n/kT=6.4\times10^{-3}$ F/m$^2$, the capacitance of about 5.4 nm of SiO$_2$, so the gate pins $n$ only through a much thicker oxide. With a gate of 1 to 2 nm the example lies nearer the limit of fixed $F^+(0)$. The factors 0.558 and 0.20 still give the velocity at the barrier top in units of $v_T$, but the reduction of the current at fixed gate voltage is then closer to $1-r$, that is 0.716 and 0.333.

The thermal length $1/\sqrt{mkT}$ is 39 Å. It is a tenth of the parabolic layer, which supports semiclassical motion. It is 0.39 of the linear layer, where tunnelling and reflection at the barrier top could matter; the linear numbers illustrate the flux equations more than a real barrier.

The numerical check below compares the formulas with integrated flux equations, with particle simulations and, for the mobility, with a discretised Boltzmann equation.

## Values computed for the example and the checks

```
thermal energy kT = 0.025 eV
effective mass = 0.2 electron masses
channel length L = 2000 angstrom
backscattering mean free path = 1000 angstrom
total potential drop = 0.50 eV
sheet density at barrier top = 1.0e-05 angstrom^-2
thermal velocity v_T = 1.1831 angstrom/fs
reduced thermal length 1/sqrt(m kT) = 39.0 angstrom
fugacity of injected stream, dilute estimate = 0.0746
field-free transmission, formula = 0.3333
field-free transmission, particles = 0.3349
linear: first kT drop at = 100.0 angstrom
linear: layer length ell = 100.0 angstrom
linear: r, formula = 0.0909
linear: r, particles = 0.0909
linear: factor (1-r)/(1+r) = 0.8333
linear: velocity, formula = 0.9859 angstrom/fs
linear: velocity, particles = 0.9905 angstrom/fs
parabolic: first kT drop at = 447.2 angstrom
parabolic: layer length ell = 396.3 angstrom
parabolic: r, formula = 0.2838
parabolic: r, particles = 0.2845
parabolic: factor (1-r)/(1+r) = 0.5578
parabolic: velocity, formula = 0.6599 angstrom/fs
parabolic: velocity, particles = 0.6609 angstrom/fs
parabolic: r if first kT drop replaces ell = 0.3090
parabolic: mean energy of returned carriers = 0.02499 eV
parabolic: returned fraction above kT = 0.3689
exponential law, fraction above kT = 0.3679
elastic, parabolic drop: r, formula = 0.6667
elastic, parabolic drop: r, particles = 0.6671
smallest ell/x1 among tested powers = 0.8856
diffusion constant v_T lam/2 = 591.5 angstrom^2/fs
mobility from Boltzmann grid = 23662 angstrom^2/(V fs)
linear: drift velocity mu*|U'| = 5.915 angstrom/fs
low drain bias = 0.05 eV
low bias: layer length = 1196.3 angstrom
low bias: factor with drain injection = 0.2451
low bias: factor without drain injection = 0.2948
parabolic: current per width = 6.5994e-06 e/(fs angstrom)
parabolic: current per width = 10.573 A/m
parabolic: velocity converted = 6.5994e+04 m/s
```
